# Electron-impact dissociation rate for a step cross section in a Maxwellian plasma

**Q.** In an oxygen plasma for oxide deposition, electrons break O₂ into atoms. Suppose the cross section is zero below a threshold energy \(E\) and constant above it. I would write the rate coefficient as cross section times mean speed times \(\exp(-E/T_e)\). Why would anything more be needed?

**A.** Because the exponential has to come out of an average, and this average gives something else. Let \(n_e\) and \(n\) be the densities of electrons and molecules. The number of dissociations per volume and time is \(n_e n k\), which defines \(k\). An electron of speed \(v\) sweeps out the volume \(\sigma v\) per unit time, so

\[
k=\int \sigma\!\left(\tfrac{v^2}{2}\right) v\, f(\mathbf v)\,d^3v .
\]

I use atomic units in the algebra, so the electron mass is 1 and the kinetic energy is \(\varepsilon=v^2/2\). The temperature \(T_e\) is an energy. The molecules are at rest for now, and the electrons have the Maxwellian distribution

\[
f(\mathbf v)=\frac{1}{(2\pi T_e)^{3/2}}\,e^{-v^2/2T_e},\qquad \int f\,d^3v=1 .
\]

The cross section is \(\sigma_0\) for \(\varepsilon\ge E\) and zero below.

**Q.** Then do the integral, and keep the factors in sight.

**A.** Nothing depends on direction, so \(d^3v\) becomes \(4\pi v^2dv\). The lower limit is the threshold speed \(\sqrt{2E}\):

\[
k=\frac{4\pi\sigma_0}{(2\pi T_e)^{3/2}}\int_{\sqrt{2E}}^{\infty}v^3e^{-v^2/2T_e}\,dv .
\]

Since \(d\varepsilon=v\,dv\) and \(v^2=2\varepsilon\), we have \(v^3dv=2\varepsilon\,d\varepsilon\). Hence

\[
k=\frac{8\pi\sigma_0}{(2\pi T_e)^{3/2}}\int_E^\infty \varepsilon\,e^{-\varepsilon/T_e}\,d\varepsilon .
\]

Integrate by parts, differentiating \(\varepsilon\) and integrating the exponential:

\[
\int_E^\infty \varepsilon e^{-\varepsilon/T_e}d\varepsilon
=\Big[-T_e\,\varepsilon e^{-\varepsilon/T_e}\Big]_E^\infty+T_e\int_E^\infty e^{-\varepsilon/T_e}d\varepsilon
=(T_eE+T_e^2)\,e^{-E/T_e}.
\]

With \(x=E/T_e\) this is \(T_e^2(1+x)e^{-x}\). For the prefactor, use \((2\pi)^{3/2}=2\sqrt2\,\pi^{3/2}\):

\[
\frac{8\pi T_e^2}{(2\pi T_e)^{3/2}}=\frac{8}{2\sqrt2}\sqrt{\frac{T_e}{\pi}}=\sqrt{\frac{8T_e}{\pi}} .
\]

Setting \(E=0\) and \(\sigma_0=1\) turns the original integral into the average of \(v\) over all electrons. This square root is therefore the mean speed \(\bar v\), and

\[
k=\sigma_0\,\bar v\left(1+\frac{E}{T_e}\right)e^{-E/T_e},\qquad \bar v=\sqrt{\frac{8T_e}{\pi}} .
\]

In ordinary units \(\bar v=\sqrt{8T_e/\pi m}\), with \(m\) the electron mass. Direct numerical integration of the definition at \(x=0,\ 0.1,\ 1,\ 2\) and 10 agrees with this law to a relative error of at most \(1.8\times10^{-15}\).

**Q.** So \((1+x)e^{-x}\) is the fraction of electrons above threshold?

**A.** No. That fraction, call it \(P\), lacks the extra factor of \(v\). With \(s=v/\sqrt{2T_e}\) it is

\[
P=\frac{4}{\sqrt\pi}\int_{\sqrt x}^\infty s^2e^{-s^2}ds .
\]

Write \(s^2e^{-s^2}=s\cdot(se^{-s^2})\) and integrate the second factor, which gives \(-\tfrac12e^{-s^2}\):

\[
\int_{\sqrt x}^\infty s^2e^{-s^2}ds=\frac{\sqrt x}{2}e^{-x}+\frac12\int_{\sqrt x}^\infty e^{-s^2}ds
=\frac{\sqrt x}{2}e^{-x}+\frac{\sqrt\pi}{4}\,\mathrm{erfc}\sqrt x ,
\]

\[
P=\mathrm{erfc}\sqrt x+2\sqrt{\frac{x}{\pi}}\,e^{-x}.
\]

At \(x=2\) this is 0.26, while \((1+x)e^{-x}\) is 0.41. The second number is the share of the speed-weighted population. It is larger because electrons above threshold are faster than average, here by the ratio \(0.4060/0.2615=1.55\), and so meet more molecules per unit time.

**Q.** Is there any cross section for which my plain exponential is right?

**A.** Yes, one that rises gently: \(\sigma=\sigma_0(1-E/\varepsilon)\) above threshold. The factor \(\varepsilon\) in the integral is then replaced by \(\varepsilon-E\), and

\[
\int_E^\infty(\varepsilon-E)e^{-\varepsilon/T_e}d\varepsilon=T_e^2e^{-E/T_e},
\]

so \(k=\sigma_0\bar v\,e^{-E/T_e}\). The factor \(1+x\) thus records how abruptly the cross section turns on. At \(x=2\) the two forms differ by a factor of three.

**Q.** Give me numbers for a plasma source.

**A.** Take rough values for an oxygen source: \(\sigma_0=0.50\) Å², \(E=6.0\) eV and \(T_e=3.0\) eV, so \(x=2\). The mean speed is \(1.159\times10^8\) cm/s. One Å² is \(10^{-16}\) cm², hence

\[
\sigma_0\bar v=(0.50\times10^{-16})(1.159\times10^{8})=5.80\times10^{-9}\ \text{cm}^3/\text{s}.
\]

The threshold factor is \((1+2)\times0.1353=0.406\), and

\[
k=5.80\times10^{-9}\times0.406=2.35\times10^{-9}\ \text{cm}^3/\text{s},
\]

or \(2.35\times10^{15}\) Å³/s. The third digit serves to follow the arithmetic; the inputs don't support it as a prediction.

**Q.** Electron temperatures are poorly known. How much does that matter?

**A.** Take the logarithm, \(\ln k=\text{const}+\tfrac12\ln T_e+\ln(1+x)-x\). At fixed \(E\), \(dx/d\ln T_e=-x\), so

\[
\frac{d\ln k}{d\ln T_e}=\frac12-\frac{x}{1+x}+x=\frac12+\frac{x^2}{1+x}.
\]

At \(x=2\) this is \(1/2+4/3=1.83\). For the step and a Maxwellian, an error of 10% in \(T_e\) gives about 18% in \(k\), to first order. The sensitivity grows with \(x\), so cold plasmas are worse. With \(\sigma_0\) and \(E\) held fixed, going from 1 to 2 eV raises \(k\) from \(5.8\times10^{-11}\) to \(9.4\times10^{-10}\) cm³/s, a factor of 16. Going from 4 to 5 eV raises it from \(3.7\times10^{-9}\) to \(5.0\times10^{-9}\) cm³/s, a factor of 1.3.

**Q.** If I plot \(\ln k\) against \(1/T_e\), is the slope then equal to \(-E\)?

**A.** Not at finite temperature in general. Minus the slope is the apparent activation energy

\[
E_a=-\frac{d\ln k}{d(1/T_e)}=T_e\frac{d\ln k}{d\ln T_e}=\frac{T_e}{2}+\frac{E^2}{E+T_e}.
\]

For the example it is \(1.5+36/9=5.5\) eV, against a threshold of 6 eV. For \(T_e\ll E\), expand \(E^2/(E+T_e)\approx E-T_e\), which gives \(E_a\approx E-T_e/2\). The slope tends to \(-E\) in the cold limit.

In the hot limit, \(x\ll1\), the threshold factor expands as

\[
(1+x)\left(1-x+\tfrac{x^2}{2}\right)\approx1-\frac{x^2}{2}.
\]

The linear term cancels. The missing electrons have energies below \(E\), where the speed-weighted density is proportional to \(\varepsilon\), so their contribution is of order \(E^2\). The rate then approaches \(\sigma_0\bar v\) and grows as \(\sqrt{T_e}\), provided that the cross section really stays constant at the high energies that now count.

**Q.** That proviso bothers me. No cross section stays constant forever. Which energies count in your example?

**A.** Average the energy over the dissociating collisions. Their distribution is proportional to \(\varepsilon e^{-\varepsilon/T_e}\) above \(E\). One more integration by parts, using the earlier integral, gives

\[
\int_E^\infty\varepsilon^2e^{-\varepsilon/T_e}d\varepsilon
=T_eE^2e^{-x}+2T_e\,T_e^2(1+x)e^{-x}=T_e^3(x^2+2x+2)e^{-x}.
\]

Dividing by \(T_e^2(1+x)e^{-x}\),

\[
\langle\varepsilon\rangle_{\text{diss}}=T_e\,\frac{x^2+2x+2}{1+x}=3.0\times\frac{10}{3}=10\ \text{eV}.
\]

The distribution is largest at threshold and has a long tail: its median is 8.9 eV, and 62% of the events lie below 10 eV. So \(\sigma_0\) should be the average of the true cross section over this distribution, rather than its peak if that lies far higher. The value at 10 eV alone is not enough: the ramp treated next equals \(\sigma_0\) at 10 eV and still gives a much lower rate. Collisions above 30 eV contribute a share \((1+10)e^{-10}/0.406=1.2\times10^{-3}\) of the rate. If the true cross section falls below \(\sigma_0\) beyond 30 eV, it can lower \(k\) by at most that share.

**Q.** The other end is worse. A real cross section doesn't jump to its full value at threshold.

**A.** That correction is large. Let the cross section rise linearly from zero at \(E\) to \(\sigma_0\) at \(E+w\) and stay there. Such a ramp is an equal-weight average of steps whose thresholds \(E'\) fill the interval: at energy \(\varepsilon\) inside it, a fraction \((\varepsilon-E)/w\) of the steps has switched on. The rate is linear in the cross section, so it is the same average of step rates. With \(y=(E+w)/T_e\), the threshold factor becomes

\[
\frac{1}{y-x}\int_x^y(1+z)e^{-z}dz=\frac{(2+x)e^{-x}-(2+y)e^{-y}}{y-x}.
\]

The antiderivative is \(-(2+z)e^{-z}\), since its derivative is \(-e^{-z}+(2+z)e^{-z}=(1+z)e^{-z}\). As \(w\to0\) the average returns the step result.

For \(w=4\) eV, with the other inputs fixed, \(k\) is multiplied by 0.65. In a cold plasma the failure is more severe. If \(T_e\ll w\), the \(y\) term is negligible, and dividing by the step factor leaves

\[
\frac{k_{\text{ramp}}}{k_{\text{step}}}\approx\frac{T_e}{w}\,\frac{2+x}{1+x}.
\]

When \(T_e\ll E\) as well, this tends to \(T_e/w\): the electrons barely climb the ramp, while the step credits them with the full cross section.

**Q.** You also assumed a Maxwellian. The electrons that dissociate molecules lose energy by doing so. Shouldn't the tail be depleted?

**A.** It can be, when collisions between electrons are too slow to refill it. At the densities used below (\(10^{10}\) electrons per cm³, 20 mTorr of O₂) they are: an electron of 6 to 10 eV exchanges energy with other electrons at roughly \(3\) to \(7\times10^4\) s⁻¹, while it dissociates molecules at about \(4\times10^6\) s⁻¹. The shape of the tail is then set mainly by heating in the field against inelastic losses, and need not be Maxwellian. As a trial, keep the 3 eV slope below threshold and let the distribution fall with a slope temperature \(T_t=2\) eV above it, continuous at \(E\). Before normalization, the integral above threshold changes from \(T_e(E+T_e)e^{-x}\) to \(T_t(E+T_t)e^{-x}\), a ratio

\[
\frac{2\times8}{3\times9}=0.59 .
\]

The altered distribution holds fewer electrons in total. Scaling it back to the same electron density raises the ratio to 0.66. This comparison holds the slope below threshold fixed, so the mean energy drops from 4.5 to 3.75 eV. If both slopes are instead scaled up by 1.26 to restore 4.5 eV, the ratio is 0.99 for the step, and 0.58 with the 4 eV ramp included. A discharge must also sustain its ionization. For a model ionization cross section rising linearly from 12 eV, scaling both slopes until the ionization rate is restored gives 1.18 for the step. The size and sign of the tail effect thus depend on what is held fixed; the figures that follow keep the 3 eV slope.

Now combine the cooled tail with the 4 eV ramp. The ratio is 0.33, below the product \(0.649\times0.656=0.43\) of the separate ones. The reason is that the cooled tail falls further behind the Maxwellian as the energy increases, and the ramp shifts the weight towards those higher energies. The rate coefficient drops to about \(0.8\times10^{-9}\) cm³/s. This is a change relative to the step with the same assumed \(\sigma_0\), not a better estimate for real O₂, whose rate may lie above or below it.

**Q.** I have also seen the Druyvesteyn distribution used for such plasmas. Does it do similar damage?

**A.** Not for the step at these values. It replaces \(e^{-\varepsilon/T_e}\) by \(e^{-(\varepsilon/b)^2}\). With \(b\) chosen to keep the mean energy at \(\tfrac32T_e=4.5\) eV, the ratio is 0.96. For the sharp step the ratio stays within about 10% of 1 for \(x\) up to 2 (it is 1.10 at \(x=1\)) and falls quickly beyond. With the 4 eV ramp, which weights higher energies, the Druyvesteyn rate is 0.75 of the Maxwellian one, and for a step at 8.4 eV it is 0.66. It can't be carried over to high thresholds. The Gaussian in energy eventually falls below any simple exponential, so for large enough \(E/T_e\) the Druyvesteyn rate becomes a vanishing fraction of the Maxwellian one.

**Q.** Your molecules are frozen in place. At 400 K they move.

**A.** Let them have mass \(M\), in electron masses, and a Maxwellian at temperature \(T_g\). The collision depends on the relative velocity \(\mathbf g=\mathbf v-\mathbf V\). The difference of two independent Gaussian vectors is Gaussian, and the variances per component add: \(T_e+T_g/M\). The energy available for dissociation is \(\mu g^2/2\), with reduced mass \(\mu=M/(1+M)\). This is the original problem for a particle of mass \(\mu\) and temperature \(T^*\), where \(T^*/\mu\) must equal that variance:

\[
T^*=\mu\left(T_e+\frac{T_g}{M}\right),\qquad
k=\sigma_0\sqrt{\frac{8T^*}{\pi\mu}}\left(1+\frac{E}{T^*}\right)e^{-E/T^*}.
\]

Here \(E\) is a threshold in relative energy.

A case with comparable masses puts this to the test. In atomic units take \(M=2\), \(T_e=1\), \(T_g=0.5\), \(E=2\) and \(\sigma_0=1\). An average over randomly drawn velocity vectors gives \(0.5507\pm0.0012\), where the uncertainty is one standard error. The formula gives 0.5503, and the fixed-target law gives 0.6479. For electrons on O₂ at 400 K the relative change is \(-2\times10^{-5}\), tiny because the molecule is so heavy. The sign comes from the reduced mass, which slightly lowers the energy available; thermal motion alone would raise \(k\), by less than one part in a million. The output line on gas motion contains both effects. Frozen molecules are a good approximation here.

**Q.** The plasma is driven by a radio-frequency field. Then the electron distribution sways back and forth and isn't isotropic.

**A.** For a small drift velocity \(\mathbf u\) the distribution is \(f(\mathbf v-\mathbf u)\). Expand it to second order in \(\mathbf u\). The rest of the integrand, \(\sigma v\), depends on speed alone, so we may average over the direction of \(\mathbf u\). The linear term vanishes and \(u_iu_j\) averages to \(u^2\delta_{ij}/3\), leaving

\[
f+\frac{u^2}{6}\nabla^2f .
\]

Differentiating the Maxwellian directly gives

\[
\nabla^2f=\left(\frac{v^2}{T_e^2}-\frac{3}{T_e}\right)f,\qquad
\frac{\partial f}{\partial T_e}=\left(\frac{v^2}{2T_e^2}-\frac{3}{2T_e}\right)f=\frac12\nabla^2f .
\]

The correction is therefore \((u^2/3)\,\partial f/\partial T_e\). To this order, the drift acts on \(k\) like a temperature rise of \(u^2/3\).

Without collisions, a field that exerts a force of amplitude \(F\) at angular frequency \(\omega\) gives the peak speed \(F/\omega\). For 1 V/cm at 13.56 MHz this is \(2.06\times10^7\) cm/s, or 0.178 of \(\bar v\). Since \(\bar v^2=8T_e/\pi\),

\[
\frac{u^2}{3T_e}=\frac{8}{3\pi}(0.178)^2=0.027 .
\]

Multiplying by the sensitivity 1.83 gives a 5% increase, and the full shifted distribution gives the ratio 1.049. That is the value at the peak speed; the cycle average of \(u^2\) is half its peak, so the mean increase is about 2.5%. The 1 V/cm is a trial value, and the effect grows as the square of the field: the collisionless cycle mean is about 22% at 3 V/cm and 60% at 5 V/cm. Collisions at a momentum-transfer frequency \(\nu_m\) reduce \(u^2\) by the factor \(1/(1+\nu_m^2/\omega^2)\).

**Q.** So far most of your corrections lower the rate. Does anything in the gas raise it?

**A.** Excited molecules can. If a metastable O₂ molecule has a threshold lower by 1 eV and the same \(\sigma_0\), its rate coefficient is 1.24 times that of the ground state. The total is a weighted mean over the two populations, so a metastable fraction of 10% would add 2.4%. The equal \(\sigma_0\) is an assumption, and so are the step and the Maxwellian: with the 4 eV ramp and the cooled tail the factor is 1.47, and 10% would add 4.7%.

**Q.** Suppose I accept \(k\). How many oxygen atoms do I get?

**A.** Take an electron density of \(10^{10}\) cm⁻³ and O₂ at 20 mTorr and 400 K, which is \(n_0=4.83\times10^{14}\) molecules per cm³. Each molecule is dissociated at the frequency

\[
\nu=n_ek=10^{10}\times2.35\times10^{-9}=23.5\ \text{s}^{-1},
\]

so its mean time to dissociation is 42 ms. With two atoms per event, the initial production rate is

\[
2\nu n_0=2\times23.5\times4.83\times10^{14}=2.27\times10^{16}\ \text{cm}^{-3}\,\text{s}^{-1}.
\]

**Q.** But after 42 ms much of the O₂ is gone. You can't keep using \(n_0\).

**A.** Right, and this changes the production rate without changing \(k\). Let fresh gas replace the old in a well-mixed volume with residence time \(\tau\), and leave out atoms recombining at the walls. Then

\[
\frac{dn}{dt}=\frac{n_0-n}{\tau}-\nu n .
\]

In the steady state the right side is zero, so \(n_0=n(1+\nu\tau)\) and

\[
\frac{n}{n_0}=\frac{1}{1+\nu\tau}.
\]

For \(\tau=50\) ms, \(\nu\tau=1.18\) and 46% of the O₂ remains. The production rate becomes \(1.04\times10^{16}\) cm⁻³ s⁻¹. At fixed \(n_0\) and \(\tau\) the atoms raise the total pressure from 20 to about 31 mTorr. Wall recombination returns O₂ to the gas, so within this balance it would reduce the depletion.

Depletion also softens errors in \(k\). The production rate is \(2n_0\nu/(1+\nu\tau)\), which for \(\nu\tau\gg1\) tends to \(2n_0/\tau\), a limit set by the gas supply. Repeat the calculation with \(k\) multiplied by 0.33, for the ramp and cooled tail together, and hold the electron density, the feed density \(n_0\) and the residence time fixed. Then \(\nu\tau=0.39\), and production falls to

\[
\frac{0.332\times(1+1.18)}{1+0.39}=0.52
\]

of its previous value. Without wall recombination, a threefold drop in \(k\) costs a factor of two in atoms. This softening needs strong depletion. If atoms recombine to O₂ at the walls at 600 s⁻¹, much faster than \(1/\tau=20\) s⁻¹, 96% of the O₂ remains and the ratio is 0.34, so the error in \(k\) passes through almost in full.

**Q.** How close is all this to a real deposition tool?

**A.** The parameters are rough but plausible for a low-pressure, inductively driven oxygen source. The electron density is the least transferable: it varies strongly with power and with distance from the source, and \(\nu\) scales with it directly. O₂ dissociates through several electronic excitations with different onsets, and the single step at 6 eV lumps them together. The sharp step and the Maxwellian tail are the assumptions most exposed in a real source. For the trial values used here, replacing both lowers \(k\) by a factor of three at fixed slope below threshold, or by 1.7 at fixed mean energy, far more than gas motion or the oscillating drift at 1 V/cm changes it. The temperature trend depends on them too: at 3 eV, \(d\ln k/d\ln T_e\) is 1.83 for the step, 2.35 for the 4 eV ramp and 3.6 for the ramp with the Druyvesteyn distribution. I would therefore use the formula for the direction of trends and for rough magnitudes, and integrate a measured or calculated cross section over a realistic electron distribution when a factor of two matters.

Nor is \(k\) a growth rate. If the oxidation step is self-limiting and the exposure is long enough to saturate the surface, more oxygen atoms shorten the exposure needed without adding material per cycle. How many atoms arrive also depends on transport and on losses at the walls, which this calculation leaves out. The numerical output below lists the inputs and results.

## Computed values

```
largest relative error of law vs quadrature: 1.8e-15
moving-target test, sampled k: 0.5507 +- 0.0012 a.u.
moving-target test, formula k: 0.5503 a.u.
moving-target test, fixed-target law: 0.6479 a.u.
INPUTS (rough oxygen plasma source)
cross section: 0.50 angstrom^2
threshold E: 6.0 eV
electron temperature Te: 3.0 eV
electron density: 1.0e+10 cm^-3
pressure: 20 mTorr
gas temperature: 400 K
RATE
E/Te: 2.000
mean speed: 1.1592e+08 cm/s
cross section times mean speed: 5.7958e-09 cm^3/s
exp(-E/Te): 0.1353
threshold factor (1+E/Te)exp(-E/Te): 0.4060
share of electrons above threshold: 0.2615
rate coefficient k: 2.3531e-09 cm^3/s
same k converted: 2.3531e+15 angstrom^3/s
d ln k / d ln Te: 1.8333
apparent activation energy: 5.500 eV
mean energy of dissociating electrons: 10.000 eV
k at Te = 1 eV: 5.806e-11 cm^3/s
k at Te = 2 eV: 9.424e-10 cm^3/s
k at Te = 3 eV: 2.353e-09 cm^3/s
k at Te = 4 eV: 3.733e-09 cm^3/s
k at Te = 5 eV: 4.958e-09 cm^3/s
PRODUCTION
O2 density before depletion: 4.828e+14 cm^-3
dissociation frequency per molecule: 23.53 s^-1
mean time to dissociation: 42.5 ms
O atom production, no depletion: 2.272e+16 cm^-3 s^-1
NEGLECTED EFFECTS (ratio = changed k / model k)
linear rise over 4 eV, ratio: 0.649
tail at 2 eV above threshold, ratio: 0.656
linear rise and cooled tail together, ratio: 0.332
Druyvesteyn, same mean energy, ratio: 0.959
share of events above 30 eV: 1.23e-03
threshold lower by 1 eV, ratio: 1.241
field amplitude: 1.0 V/cm at 13.56 MHz
peak oscillation speed: 2.064e+07 cm/s
oscillation at peak speed, ratio: 1.049
gas motion, relative change of k: -2.2e-05
gas residence time: 50 ms
O2 fraction left, no wall recombination: 0.459
O atom production with that depletion: 1.044e+16 cm^-3 s^-1
```
